# Why one platinum distance can give two Fourier peaks

**The decision**

A first-shell fit to platinum L₃ fine structure may start from a Fourier magnitude with two maxima where one distance was expected. Before a second Pt–Pt distance is added, the k range, the k weight and the tabulated scattering amplitude need a look. A single shell can produce both maxima. In the plane-wave model used here, the amplitude for backscattering from Pt has a deep minimum inside the usual data range, and its sign is roughly reversed from one side to the other. This section derives the effect, gives its size in a model calculation, and draws the consequences for fitting.

Wavenumbers $k$ are in Å⁻¹; scattering amplitudes and distances are in Å. Outgoing waves are written $e^{+ikr}$.

**Backscattering as a difference of two sums**

Take a plane wave $e^{ikz}$ falling on a spherical potential of finite range. Far from the centre its expansion in Legendre polynomials is

$$e^{ikz}\to\sum_l\frac{(2l+1)P_l(\cos\theta)}{2ikr}\left[e^{ikr}-(-1)^l e^{-ikr}\right].$$

An elastic scatterer leaves the incoming part alone and multiplies the outgoing part by $e^{2i\delta_l}$. The added outgoing wave is $f(\theta)e^{ikr}/r$, so

$$f(\theta)=\sum_l(2l+1)\frac{e^{2i\delta_l}-1}{2ik}P_l(\cos\theta)=\frac1k\sum_l(2l+1)e^{i\delta_l}\sin\delta_l\,P_l(\cos\theta),$$

where $e^{2i\delta_l}-1=2i\,e^{i\delta_l}\sin\delta_l$ was used. Straight back, $P_l(-1)=(-1)^l$; straight ahead, $P_l(1)=1$. Let $F_e$ and $F_o$ be the sums of $(2l+1)e^{i\delta_l}\sin\delta_l/k$ over even and odd $l$. Then

$$f(\pi)=F_e-F_o,\qquad f(0)=F_e+F_o .$$

From here on, $f$ without an argument means $f(\pi)$. It can vanish while both sums are large. This differs from the original Ramsauer–Townsend effect, in which the total cross-section becomes small.

The numbers below come from free Pt and Sc atoms, solved self-consistently with local-density exchange and the scalar-relativistic mass term. Each potential is shifted to zero and cut at 1.40 Å, half of a round neighbour distance $R=2.80$ Å. Correlation, spin–orbit coupling, the core hole, the overlap of neighbouring atoms and the energy dependence of exchange are left out. Positions and depths are therefore model values.

For Pt, $|f|$ falls from 1.35 Å at $k=3$ to 0.065 Å at $k_m=5.83$ Å⁻¹, and recovers to 0.60 Å at $k=8$. At the minimum

$$F_e=0.839+2.004i,\qquad F_o=0.793+1.959i,\qquad f=0.046+0.045i .$$

The forward amplitude is 4.29 Å. The optical theorem gives the total cross-section as $(4\pi/k)\,\mathrm{Im}f(0)=4\pi(2.004+1.959)/5.83\approx8.5$ Å². Spread evenly over all angles, this would be 0.68 Å² per steradian; the backward value is $|f|^2\approx0.004$ Å². The atom scatters strongly, but hardly at all straight back.

**Which waves cancel**

Partial waves of alternating sign cancel to some extent at other energies too. What is special at $k_m$ is how little remains. The main terms of $f$ there, in Å, are

- $l=1$: $-0.01-0.51i$
- $l=2$: $-0.24+0.79i$
- $l=3$: $-0.05-1.20i$
- $l=4$: $+0.69+1.11i$
- $l=5$: $-0.63-0.24i$
- $l=6$: $+0.27+0.03i$

The imaginary part of each term is $(-1)^l(2l+1)\sin^2\delta_l/k$, so its sign is fixed by the parity of $l$. The $p$ and $f$ waves pull downwards, the $d$ and $g$ waves upwards, and in Pt they balance.

Scandium shows what is missing in a light atom. At the same $k$ its $p$ and $f$ waves are nearly as strong as those of Pt, but the even waves are weaker. For $l=2$ the phase shifts, modulo $\pi$, are $-1.278$ in Pt and $-0.502$ in Sc, so $\sin^2\delta_2$ is 0.92 against 0.23. For $l=4$ they are 1.011 and 0.566, so $\sin^2\delta_4$ is 0.72 against 0.29. With the factors $5/k$ and $9/k$, these two waves supply $0.79+1.11=1.90$ Å of positive imaginary part in Pt and $0.20+0.44=0.64$ Å in Sc. Sc thus has about 1.3 Å less than Pt. Its odd waves are only about 0.3 Å weaker in imaginary part, so they stay largely unbalanced, and its $|f|$ stays near 1 Å.

The $g$ wave has a simple reading. The centrifugal barrier keeps it out of the atom at low $k$, and the stronger attraction of Pt draws it in sooner. The $d$ wave already penetrates the core, and only its phase modulo $\pi$ matters, so no simple rule in the nuclear charge follows from it. Two elements do not establish a trend; each heavy element needs its own calculation.

The passage through the minimum can also be assigned to a wave. Since $\frac{d}{dk}\left(e^{i\delta_l}\sin\delta_l\right)=e^{2i\delta_l}\delta_l'$, the product rule gives

$$f'=\frac1k\sum_l(-1)^l(2l+1)e^{2i\delta_l}\delta_l'-\frac fk .$$

For $l=4$, $\delta_4'=0.378$ Å, and the term has modulus $9(0.378)/5.83=0.58$ Å². Projected on the direction of the total $f'$ it gives about 0.55 Å², while $|f'|=0.45$ Å². All other contributions together amount to $-0.10$ Å². In this model the entry of the $g$ wave carries $f$ past the origin.

**Why the phase turns quickly**

Write $f=|f|e^{i\phi}$. Then

$$\frac{f'}{f}=\frac{d\ln|f|}{dk}+i\frac{d\phi}{dk}.$$

At a minimum of $|f|$ that is not zero, the first term vanishes, so

$$\left|\frac{d\phi}{dk}\right|=\frac{|f'|}{|f|}.$$

For Pt this is $0.4508/0.0649=6.9$ Å, about twenty times the median rate of 0.35 Å between 3 and 15 Å⁻¹. A finite difference of the phase agrees with the partial-wave derivative; this was tested.

The same relation says that $f'$ is perpendicular to $f$ in the complex plane. With $\kappa=k-k_m$, the first-order expansion is therefore

$$f\approx e^{i\alpha}(s\kappa+ib),\qquad s=|f'|,\quad |b|=|f(k_m)|,$$

with a constant angle $\alpha$. The phase of the bracket has slope $-sb/(s^2\kappa^2+b^2)$. The computed phase rises, so $b=-0.065$ Å. Half of the full change of $\pi$ falls within $|\kappa|<|b|/s=0.14$ Å⁻¹.

From $k=5$ to 7 the computed phase rises by $8.87-5.24=3.63$ rad. The linear law gives $\arctan(0.83/0.144)+\arctan(1.17/0.144)=2.85$ rad; the other 0.8 rad is the smoother change that $f$ has anyway.

A minimum alone does not guarantee a fast phase. Near $k=11$ Pt has a second, shallow minimum with $|f|\approx0.48$ Å. There $f$ stays far from the origin, and the phase advances by only 0.3 to 0.4 rad per Å⁻¹.

**From a sign change to two peaks**

For $N$ neighbours at one distance, the single-scattering signal of the $d$ channel at the L₃ edge is

$$\chi(k)=\frac{N}{kR^2}\,\mathrm{Im}\left[f(k)\,e^{2i(kR+\delta_2^{c})}\right]e^{-2k^2\sigma^2}.$$

The path out and back gives $e^{2ikR}$ and $1/R^2$; the absorber's own $d$-wave phase $\delta_2^c$ enters once on leaving and once on return; $\sigma^2$ is the mean-square disorder of the distance. Inelastic loss is omitted. The transform uses the kernel $e^{-2ikr}$. The imaginary part contains two conjugate exponentials, of which one peaks at positive $r$ and is kept.

To isolate the effect of $f$, leave out the absorber phase and the slowly varying factors, and place a Gaussian window of width $w$ at $k_m$. With $q=2(R-r)$, the basic integral follows by completing the square:

$$I_0=\int e^{-\kappa^2/2w^2+iq\kappa}\,d\kappa=\sqrt{2\pi}\,w\,e^{-w^2q^2/2}.$$

A factor $\kappa$ under the integral is produced by $-i\,d/dq$, which gives $iw^2q\,I_0$. The linear law for $f$ then transforms into

$$|T(r)|=|s w^2q+b|\,I_0 .$$

There is a node at $q=-q_0$, with $q_0=b/(sw^2)$. The maxima follow from setting the logarithmic derivative to zero:

$$\frac{1}{q+q_0}-w^2q=0\quad\Rightarrow\quad q^2+q_0q-\frac1{w^2}=0,$$

$$q_\pm=\frac{-q_0\pm\sqrt{q_0^2+4/w^2}}{2}.$$

One shell thus gives two lobes, separated in $r$ by $\tfrac12\sqrt{q_0^2+4/w^2}$, which is at least $1/w$. Two limits show when this matters.

- If $|b|\ll sw$, the lobes are equally high and lie at $r=R\mp1/(2w)$. The true distance falls on the node.
- If $|b|\gg sw$, one lobe sits at $q\approx s/b=-\phi'(k_m)$, hence $r\approx R+\phi'/2$, the familiar shift by a phase slope. The other lies near $q=-q_0$, and its height relative to the first is about $(sw/b)^2e^{-1-b^2/(2s^2w^2)}$, which is very small.

The familiar shift rule must not be applied at the Pt minimum. It would move the peak by $6.9/2\approx3.5$ Å. It needs a window narrower than 0.14 Å⁻¹, and no practical window is.

For $w=1.2$ Å⁻¹ the ratio $|b|/(sw)$ is 0.12, close to the first limit. Then $q_0=-0.065/(0.451\times1.44)=-0.10$ Å, and $q_\pm=(0.10\pm1.67)/2=0.885$ and $-0.785$ Å. With $r=R-q/2$ the lobes lie at 2.36 and 3.19 Å.

The computed $f$ in the same window gives 2.61 and 3.52 Å, with a height ratio of 0.62. The splitting survives, but both lobes lie 0.25 to 0.33 Å further out. The smoother background phase accounts for a shift of this size: it rises by roughly 1 rad per Å⁻¹ below the minimum and 0.3 above it, and half the mean slope is about 0.3 Å. This is an estimate. In a narrow window, $w=0.2$ Å⁻¹, the linear law matches the transform of the computed $f$ to 7 percent of its maximum.

**What a full data range shows**

A real window is not centred on $k_m$. The full signal was transformed from 3 to 15 Å⁻¹, with tapers of 2 Å⁻¹, $\sigma^2=0.005$ Å² and twelve neighbours at 2.80 Å. The two highest neighbouring maxima are

- $k^1$ weight: 3.01 and 2.59 Å, height ratio 0.96
- $k^2$ weight: 2.66 and 2.92 Å, height ratio 1.00
- $k^3$ weight: 2.78 and 2.19 Å, height ratio 0.28

The ratio compares maxima and does not say how deep the dip between them is. With $k^1$ the shell appears as two distinct maxima of nearly equal height, with a dip of about 35 percent between them. With $k^2$ the heights are again equal, but the dip is only about 4 percent: the shell shows a broad, almost flat top, whose form depends on where the window starts. With $k^3$ one peak dominates.

The dependence on weight can be understood by dividing the range at $k_m$. If $A$ and $B$ are the transforms of the lower and upper parts without the sign change, their sum near the common peak position has magnitude close to $|B-A|$. Comparable parts leave a notch; a dominant $B$ leaves one peak. If the parts are centred near 4.5 and 9 Å⁻¹, each extra power of $k$ doubles $B/A$. This picture explains the trend with the weight, not the positions of the maxima: the two parts have different phase slopes, and the lower one peaks about 0.4 Å further out.

Controls with $k^2$ weight separate the causes:

- Sc as the neighbour: ratio 0.03
- Pt with its phase replaced by a straight line: 0.20
- Pt with its modulus replaced by a smooth power law: 0.51
- both replacements: 0.16
- true Pt amplitude, window starting at $k_m+1$: 0.24

With both features removed, a side maximum of 0.16 remains. It comes from the window and the remaining smooth factors, so a ratio near 0.2 is no evidence of splitting. The 0.28 found with $k^3$ is not far above that level. The true modulus with a straight phase barely raises the ratio; the true phase with a smooth modulus raises it to 0.51; the nearly equal pair appears with the full computed amplitude. In this model the phase change is thus the larger cause, and smoothing the modulus alone still leaves a second maximum of about half the height.

**What to do in a fit**

Test one distance with the full complex amplitude before adding a second. Inspect several k weights: maxima that merge or change their relative height should not be read directly as two distances. This does not identify the cause, because two real distances also beat in $k$, and the relative height of their maxima can change with the weight too. A one-distance fit over the whole k range is a more direct test, but not a decisive one. An inaccurate amplitude can spoil the fit of a true single shell, and two equal groups of Pt neighbours 0.1 Å apart can be fitted almost perfectly by one distance with a larger $\sigma^2$.

Include both maxima in the fitted r range. They are parts of one signal, and a filter that keeps one of them distorts the amplitude and phase recovered on both sides of $k_m$.

Starting the window above the minimum gives one main peak, here at 2.78 Å. It is a useful check, but a start at 6.8 instead of 3 Å⁻¹ reduces the range from 12 to about 8 Å⁻¹, and with it the resolution and the number of parameters the data can support.

Interpolate the real and imaginary parts of tabulated amplitudes. Near $k_m$ both are almost linear in $k$, whereas the modulus has a sharp turn and the phase a step about 0.3 Å⁻¹ wide.

Do not attach meaning to the depth of the minimum. A change of 0.1 Å in $f$, small beside the forward amplitude of 4.3 Å, can take the path to the other side of the origin. Then $b$ changes sign, and the phase falls by about $\pi$ instead of rising. If the two phases agree below the minimum, they differ by about $2\pi$ above it, which by itself has no effect on the signal. What remains away from the minimum is the change of 0.1 Å itself, between about 7 and 25 percent of $|f|$. The reversal of sign also depends on the potential. If exchange is left out of the potential felt by the scattered electron, the minimum of $|f|$ rises to 0.20 Å, and $f$ has nearly the same phase 1 Å⁻¹ below and above it.

Finally, use curved-wave amplitudes for the fit itself. At finite distance an outgoing wave of angular momentum $l$ carries an extra phase of about $l(l+1)/(2kR)$ relative to its far form. For an $s$-wave source this enters on arrival and on return. With $l=4$ and $kR=5.83\times2.80=16.3$, the total is $20/16.3\approx1.2$ rad. With the exact curved-wave factor for an $s$-wave source applied to every $l$, the minimum moves to 5.35 Å⁻¹ and rises to 0.12 Å. In the full transform with $k^2$ weight, the second maximum then has 0.43 of the height of the first, instead of 1.00. The plane-wave treatment shows how a minimum in the amplitude can split a peak; neither its $k_m$ nor its exact pattern of maxima should be carried over to measured data. The main values are in the numerical output below.

## Table of computed values

```
distance R 2.80 A, muffin-tin radius 1.40 A
disorder sigma2 0.0050 A^2; window 3-15 1/A, tapers 2 1/A
Pt 5d, 6s energies -0.190, -0.182 hartree
k (1/A): |f| Pt (A), arg f Pt (rad), |f| Sc (A)
 3: 1.348, 2.81, 0.751
 4: 0.887, 4.11, 1.033
 5: 0.395, 5.24, 1.116
 6: 0.096, 7.94, 1.015
 7: 0.447, 8.87, 0.824
 8: 0.602, 9.23, 0.651
 9: 0.585, 9.53, 0.514
10: 0.523, 9.86, 0.408
11: 0.483, 10.24, 0.329
12: 0.500, 10.56, 0.268
13: 0.545, 10.76, 0.221
14: 0.586, 10.86, 0.184
Pt minimum k_m 5.834 1/A, |f| 0.0649 A
minimum/lower shoulder: Pt 0.105, Sc 0.993
|f'| at k_m 0.4508 A^2
phase rate at k_m 6.942 A, median size 0.350 A
forward |f(0)| at k_m 4.286 A
even and odd sums (A), f = even - odd
k 4.83 1/A: even 0.581+1.547j, odd 0.408+1.993j
k 5.83 1/A: even 0.839+2.004j, odd 0.793+1.959j
k 6.83 1/A: even 0.836+2.155j, odd 1.157+1.922j
at k_m, l: delta Pt, delta Sc (rad, mod pi), d delta/dk Pt (A), term (A)
 0: 0.734, 0.417, -0.404, 0.085+0.077j
 1: 1.543, -1.536, -0.348, -0.014-0.514j
 2: -1.278, -0.502, -0.228, -0.237+0.785j
 3: 1.526, 1.203, 0.091, -0.053-1.198j
 4: 1.011, 0.566, 0.378, 0.694+1.107j
 5: 0.368, 0.259, 0.236, -0.633-0.244j
 6: 0.124, 0.095, 0.133, 0.274+0.034j
 7: 0.034, 0.027, 0.051, -0.087-0.003j
 8: 0.008, 0.006, 0.014, 0.022+0.000j
 9: 0.001, 0.001, 0.003, -0.004-0.000j
10: 0.000, 0.000, 0.001, 0.001+0.000j
Gaussian w 1.2 1/A: |b|/(s w) 0.120
linear-law lobes 2.36, 3.19 A
same window, computed f: 3.52, 2.61 A; ratio 0.623
narrow-window error of linear law 6.8 percent
first-shell peaks: highest, second; height ratio
Pt, k^1 weight: 3.01, 2.59 A; ratio 0.959
Pt, k^2 weight: 2.66, 2.92 A; ratio 0.998
Pt, k^3 weight: 2.78, 2.19 A; ratio 0.278
weight used in the controls: k^2
Sc neighbour: 2.53, 1.44 A; ratio 0.034
Pt, straight phase: 2.92, 3.64 A; ratio 0.204
Pt, smooth modulus: 2.90, 3.36 A; ratio 0.506
Pt, both smoothed: 2.92, 2.47 A; ratio 0.164
Pt, window from k_m + 1: 2.78, 2.07 A; ratio 0.244
```
